**Rittner dipole of an ionic molecule, tested on CsCl**

The program tests μ = r − P with P = [r⁴(α₊ + α₋) + 4rα₊α₋]/(r⁶ − 4α₊α₋), in atomic units for unit ion charges. Here r is the bond length, α₊ and α₋ are the polarisabilities of cation and anion, and P is the sum of the two induced dipoles, which oppose the charge dipole. It asserts that explicit charges on springs reproduce the induced dipoles and the polarisation energy, that the large-distance expansion follows from the coupled equations, and that the energy minimum is lost below r = (4α₊α₋)^(1/6). It also asserts that the dipole reduction in a Hartree-Fock calculation of CsCl agrees with the model within 5% at 18 bohr. At the computed bond length of 3.040 Å the output gives 14.60 D for bare charges, 10.01 D for the Rittner model and 11.60 D for the whole molecule in Hartree-Fock. The Rittner dipole is closer to the reference than the bare one, but its slope with bond length, 1.905 e, is further from the Hartree-Fock value of 1.262 e than the bare slope of 1 e. The program also prints estimates of the correlation shift and of the thermal shift at 900 K.

## Numerical check

```python
"""
Rittner dipole of an ionic molecule M(+)X(-), atomic units, unit ion charges:
    mu = r - P
    P  = (r^4 (a_c + a_a) + 4 r a_c a_a) / (r^6 - 4 a_c a_a)
r: distance between the nuclei; a_c, a_a: polarisabilities of cation and anion;
P: sum of the two induced dipoles, which oppose the charge dipole r.
The formula is tested against explicit charges on springs, symbolic algebra,
and Hartree-Fock calculations on CsCl. Positive z runs from anion to cation.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import block_diag
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, mp

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
DEBYE_PER_E_ANGSTROM = const.e * 1e-10 / (1e-21 / const.c)
KELVIN = const.k / const.physical_constants["Hartree energy"][0]


def induced_dipoles(r, a_c, a_a):
    """Magnitudes of the cation and anion induced dipoles."""
    denominator = 1 - 4 * a_c * a_a / r**6
    p_c = a_c / r**2 * (1 + 2 * a_a / r**3) / denominator
    p_a = a_a / r**2 * (1 + 2 * a_c / r**3) / denominator
    return p_c, p_a


def rittner_reduction(r, a_c, a_a):
    return (r**4 * (a_c + a_a) + 4 * r * a_c * a_a) / (r**6 - 4 * a_c * a_a)


def spring_model(r, a_c, a_a, shell):
    """Each ion is a core plus a shell charge on a spring; full Coulomb law."""
    d_c = d_a = 0.0
    for _ in range(200):
        field_c = ((-1 - shell) / (r + d_c)**2
                   + shell / (r + d_c - d_a)**2)
        field_a = -((1 - shell) / (r - d_a)**2
                    + shell / (r + d_c - d_a)**2)
        d_c, d_a = a_c * field_c / shell, a_a * field_a / shell
    cation = [(1 - shell, r), (shell, r + d_c)]
    anion = [(-1 - shell, 0.0), (shell, d_a)]
    energy = sum(q1 * q2 / abs(z1 - z2)
                 for q1, z1 in cation for q2, z2 in anion)
    energy += 0.5 * shell**2 * (d_c**2 / a_c + d_a**2 / a_a)
    return -shell * d_c, -shell * d_a, energy


# Basis sets, with extra diffuse and polarising functions for the ions.
CL_BASIS = gto.basis.load("aug-cc-pvdz", "Cl") + [
    [0, [0.020, 1.0]], [1, [0.016, 1.0]], [2, [0.065, 1.0]]]
CS_BASIS = gto.basis.load("def2-tzvp", "Cs") + [
    [2, [0.83, 1.0]], [2, [0.31, 1.0]], [2, [0.115, 1.0]]]


def build(atoms, charge):
    symbols = {atom[0] for atom in atoms}
    basis = {s: CL_BASIS if s == "Cl" else CS_BASIS for s in symbols}
    ecp = {"Cs": "def2-tzvp"} if "Cs" in symbols else {}
    return gto.M(atom=atoms, unit="Bohr", basis=basis, ecp=ecp,
                 charge=charge, verbose=0)


def hartree_fock(mol, field=0.0, point_charge=0.0, point_z=0.0, guess=None):
    """Return the converged calculation and its dipole along z."""
    z_matrix = mol.intor("int1e_r")[2]
    core = scf.hf.get_hcore(mol) + field * z_matrix
    if point_charge:
        with mol.with_rinv_origin((0.0, 0.0, point_z)):
            core = core - point_charge * mol.intor("int1e_rinv")
    calc = scf.RHF(mol)
    calc.get_hcore = lambda *args: core
    calc.conv_tol = 1e-11
    calc.conv_tol_grad = 1e-6
    calc.max_cycle = 100
    calc.kernel(guess)
    assert calc.converged
    nuclear = np.dot(mol.atom_charges(), mol.atom_coords()[:, 2])
    dipole = nuclear - np.einsum("ij,ji->", calc.make_rdm1(), z_matrix)
    return calc, dipole


# Free ions: polarisability from the dipole in weak uniform fields.
cs_ion = build([["Cs", (0.0, 0.0, 0.0)]], 1)
cl_ion = build([["Cl", (0.0, 0.0, 0.0)]], -1)
assert cs_ion.atom_charge(0) == 9 and cs_ion.nelectron == 8
cs_free, _ = hartree_fock(cs_ion)
cl_free, _ = hartree_fock(cl_ion)
cs_density, cl_density = cs_free.make_rdm1(), cl_free.make_rdm1()
ionic_guess = block_diag(cl_density, cs_density)
weak = 0.001


def polarisability(mol, density):
    plus = hartree_fock(mol, field=weak, guess=density)[1]
    minus = hartree_fock(mol, field=-weak, guess=density)[1]
    return (plus - minus) / (2 * weak)


alpha_c = polarisability(cs_ion, cs_density)
alpha_a = polarisability(cl_ion, cl_density)


def molecule(r, field=0.0):
    mol = build([["Cl", (0.0, 0.0, 0.0)], ["Cs", (0.0, 0.0, r)]], 0)
    return hartree_fock(mol, field=field, guess=ionic_guess)


# Bond length and dipole curve of the whole molecule.
scan_r = np.linspace(4.9, 6.9, 6)
scan = [molecule(r) for r in scan_r]
scan_energy = np.array([item[0].e_tot for item in scan])
scan_dipole = np.array([item[1] for item in scan])
centre = scan_r.mean()
energy_fit = np.polyfit(scan_r - centre, scan_energy - scan_energy.min(), 5)
dipole_fit = np.polyfit(scan_r - centre, scan_dipole, 5)
r_eq = minimize_scalar(lambda r: np.polyval(energy_fit, r - centre),
                       bounds=(scan_r[0], scan_r[-1]), method="bounded").x
assert scan_r[0] + 0.2 < r_eq < scan_r[-1] - 0.2
mu_hf = molecule(r_eq)[1]
assert abs(mu_hf - np.polyval(dipole_fit, r_eq - centre)) < 5e-3

# Model at the same bond length.
p_c, p_a = induced_dipoles(r_eq, alpha_c, alpha_a)
reduction = rittner_reduction(r_eq, alpha_c, alpha_a)
mu_rittner = r_eq - reduction
mu_single = r_eq - (alpha_c + alpha_a) / r_eq**2
energy_pol = -reduction / (2 * r_eq**2)

# Test: explicit charges on springs approach the point-dipole result.
errors = []
for shell in (-1e3, -1e4):
    s_c, s_a, s_energy = spring_model(r_eq, alpha_c, alpha_a, shell)
    errors.append(abs(s_c + s_a - reduction) / reduction)
assert errors[1] < 1e-3 and errors[1] < errors[0] / 5
assert abs(s_c / p_c - 1) < 1e-3 and abs(s_a / p_a - 1) < 1e-3
assert abs((s_energy + 1 / r_eq) / energy_pol - 1) < 1e-3

# Test: large-distance expansion from the coupled linear equations.
x, a, b, u, v = sp.symbols("x a b u v", positive=True)
solution = sp.solve([u - a * (x**2 + 2 * v * x**3),
                     v - b * (x**2 + 2 * u * x**3)], [u, v], dict=True)[0]
series = sp.series(sp.together(solution[u] + solution[v]), x, 0, 9).removeO()
expected = (a + b) * x**2 + 4 * a * b * x**5 + 4 * a * b * (a + b) * x**8
assert sp.expand(series - expected) == 0

# Test: the energy has a minimum only beyond the critical distance.
r_critical = (4 * alpha_c * alpha_a)**(1 / 6)


def lowest_curvature(r):
    return np.linalg.eigvalsh([[1 / alpha_c, -2 / r**3],
                               [-2 / r**3, 1 / alpha_a]])[0]


assert lowest_curvature(1.01 * r_critical) > 0
assert lowest_curvature(0.99 * r_critical) < 0

# Test: the model becomes right for well separated quantum ions.
far_r = (12.0, 18.0)
far_ratio = []
for r in far_r:
    far_ratio.append((r - molecule(r)[1])
                     / rittner_reduction(r, alpha_c, alpha_a))
near_ratio = (r_eq - mu_hf) / reduction
assert abs(far_ratio[0] - 1) < 0.15 and abs(far_ratio[1] - 1) < 0.05
assert abs(far_ratio[1] - 1) < abs(near_ratio - 1)
assert abs(mu_rittner - mu_hf) < abs(r_eq - mu_hf)

# Cation response to a real point charge at the bond distance.
cs_response = -hartree_fock(cs_ion, point_charge=-1.0, point_z=-r_eq,
                            guess=cs_density)[1]
cs_ratio = cs_response / (alpha_c / r_eq**2)
assert abs(cs_ratio - 1) < 0.15

# Anion polarisability that would reproduce the whole-molecule dipole.
alpha_a_fit = brentq(
    lambda value: r_eq - rittner_reduction(r_eq, alpha_c, value) - mu_hf,
    0.0, alpha_a)

# Correlation shift of the dipole from energies in weak fields.
step = 0.002
hf_energy, corr_energy = [], []
for field in (step, -step):
    calc, _ = molecule(r_eq, field)
    hf_energy.append(calc.e_tot)
    corr_energy.append(mp.MP2(calc, frozen=5).kernel()[0])
nuclear_dipole = 9 * r_eq
mu_from_energy = nuclear_dipole - (hf_energy[0] - hf_energy[1]) / (2 * step)
assert abs(mu_from_energy - mu_hf) < 2e-3
corr_shift = -(corr_energy[0] - corr_energy[1]) / (2 * step)

# Classical thermal average over the bond length.
temperature = 900.0
grid = np.linspace(scan_r[0], scan_r[-1], 2001)
potential = np.polyval(energy_fit, grid - centre)
weight = grid**2 * np.exp(-(potential - potential.min())
                          / (KELVIN * temperature))
assert max(weight[0], weight[-1]) < 0.02 * weight.max()
weight /= weight.sum()
r_shift = weight @ grid - r_eq
rittner_shift = (weight @ (grid - rittner_reduction(grid, alpha_c, alpha_a))
                 - mu_rittner)
hf_shift = (weight @ np.polyval(dipole_fit, grid - centre)
            - np.polyval(dipole_fit, r_eq - centre))

# Slopes of the dipole with bond length.
h = 1e-3
slope_rittner = 1 - (rittner_reduction(r_eq + h, alpha_c, alpha_a)
                     - rittner_reduction(r_eq - h, alpha_c, alpha_a)) / (2 * h)
slope_hf = np.polyval(np.polyder(dipole_fit), r_eq - centre)
assert slope_rittner > 1


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


D = DEBYE_PER_E_ANGSTROM
print("CsCl molecule, Hartree-Fock, core potential on Cs")
show("Cs+ polarisability", alpha_c * BOHR**3, "A^3")
show("Cl- polarisability", alpha_a * BOHR**3, "A^3")
show("bond length", r_eq * BOHR, "A")
show("partner field at each ion", HARTREE / BOHR / r_eq**2, "V/A")
show("feedback 4 a_c a_a / r^6", 4 * alpha_c * alpha_a / r_eq**6, "", 4)
show("critical distance", r_critical * BOHR, "A")
show("induced dipole on Cs+", p_c * BOHR, "e A")
show("induced dipole on Cl-", p_a * BOHR, "e A")
show("total reduction P", reduction * BOHR, "e A")
show("fraction of bare dipole removed", 100 * reduction / r_eq, "%", 1)
show("bare dipole", r_eq * BOHR, "e A")
show("bare dipole", r_eq * BOHR * D, "D", 2)
show("dipole without mutual feedback", mu_single * BOHR, "e A")
show("Rittner dipole", mu_rittner * BOHR, "e A")
show("Rittner dipole", mu_rittner * BOHR * D, "D", 2)
show("whole-molecule HF dipole", mu_hf * BOHR, "e A")
show("whole-molecule HF dipole", mu_hf * BOHR * D, "D", 2)
show("bare minus HF", (r_eq - mu_hf) * BOHR, "e A")
show("Rittner minus HF", (mu_rittner - mu_hf) * BOHR, "e A")
show("bare charge energy", -HARTREE / r_eq, "eV")
show("polarisation energy", energy_pol * HARTREE, "eV")
show("slope d mu/dr, Rittner", slope_rittner, "e")
show("slope d mu/dr, HF", slope_hf, "e")
print("Reduction of the dipole, HF divided by Rittner")
show("  at bond length", near_ratio, "")
for r, ratio in zip(far_r, far_ratio):
    show(f"  at {r * BOHR:.2f} A", ratio, "")
print("Spring-model relative error in P")
print(f"  shell charge 1e3: {errors[0]:.1e}; 1e4: {errors[1]:.1e}")
print("Neglected effects")
show("Cs+ response to point charge / linear", cs_ratio, "")
show("Cl- polarisability fitted to HF dipole", alpha_a_fit * BOHR**3, "A^3")
show("MP2 correlation shift of dipole", corr_shift * BOHR, "e A")
show("temperature", temperature, "K", 0)
show("thermal shift of mean bond length", r_shift * BOHR, "A")
show("thermal shift of Rittner dipole", rittner_shift * BOHR, "e A")
show("thermal shift of HF dipole", hf_shift * BOHR, "e A")
print("all tests passed")
```

Printed output:

```
CsCl molecule, Hartree-Fock, core potential on Cs
Cs+ polarisability: 2.320 A^3
Cl- polarisability: 4.543 A^3
bond length: 3.040 A
partner field at each ion: 1.558 V/A
feedback 4 a_c a_a / r^6: 0.0534
critical distance: 1.866 A
induced dipole on Cs+: 0.351 e A
induced dipole on Cl-: 0.605 e A
total reduction P: 0.956 e A
fraction of bare dipole removed: 31.4 %
bare dipole: 3.040 e A
bare dipole: 14.60 D
dipole without mutual feedback: 2.298 e A
Rittner dipole: 2.084 e A
Rittner dipole: 10.01 D
whole-molecule HF dipole: 2.416 e A
whole-molecule HF dipole: 11.60 D
bare minus HF: 0.624 e A
Rittner minus HF: -0.331 e A
bare charge energy: -4.737 eV
polarisation energy: -0.745 eV
slope d mu/dr, Rittner: 1.905 e
slope d mu/dr, HF: 1.262 e
Reduction of the dipole, HF divided by Rittner
  at bond length: 0.653
  at 6.35 A: 1.058
  at 9.53 A: 1.014
Spring-model relative error in P
  shell charge 1e3: 2.2e-04; 1e4: 2.2e-05
Neglected effects
Cs+ response to point charge / linear: 0.966
Cl- polarisability fitted to HF dipole: 2.468 A^3
MP2 correlation shift of dipole: -0.029 e A
temperature: 900 K
thermal shift of mean bond length: 0.050 A
thermal shift of Rittner dipole: 0.078 e A
thermal shift of HF dipole: 0.060 e A
all tests passed
```
